# Programming a rectangular interferometer mesh from any unitary matrix: a program that tests the result

```python
# RESULT UNDER TEST: any N x N unitary U equals output phases times a brickwork
# of N(N-1)/2 Mach-Zehnder interferometers (MZIs), found by nulling U.
# An MZI on modes m, m+1 is: phase phi on the upper input, 50:50 coupler,
# phase theta on the upper inner arm, 50:50 coupler.
# A settings vector holds all theta, then all phi, then N output phases (rad).
# Code indices start at 0; printed modes, rows and columns start at 1.
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import unitary_group

PI = np.pi
TINY = 1e-12
rng = np.random.default_rng(12)


def mzi(theta, phi):
    """Closed form of one interferometer, used by decompose, not by build."""
    s, c, e = np.sin(theta / 2), np.cos(theta / 2), np.exp(1j * phi)
    return 1j * np.exp(1j * theta / 2) * np.array([[e * s, c], [e * c, -s]])


def coupler(eta):
    return np.array([[np.cos(eta), 1j * np.sin(eta)],
                     [1j * np.sin(eta), np.cos(eta)]])


def build(modes, settings, n, angles=(PI / 4, PI / 4), amplitude=1.0):
    """Send all inputs through the separate optical components."""
    k = len(modes)
    first, second = coupler(angles[0]), coupler(angles[1])
    phase = np.exp(1j * np.asarray(settings))
    field = np.eye(n, dtype=complex)
    for q, m in enumerate(modes):
        pair = field[m:m + 2].copy()
        pair[0] *= phase[k + q]
        pair = first @ pair
        pair[0] *= phase[q]
        field[m:m + 2] = amplitude * (second @ pair)
    return phase[2 * k:, None] * field


def wrap(p):
    p = np.mod(p, 2 * PI)
    return np.where(2 * PI - p < 1e-9, 0.0, p)


def choose(numerator, denominator, phase_source):
    """theta and phi of a nulling; a pair of zeros gets the bar state."""
    u, v = abs(numerator), abs(denominator)
    if max(u, v) < TINY:
        return PI, 0.0
    phi = np.angle(phase_source) if min(u, v) > TINY else 0.0
    return 2 * np.arctan2(u, v), phi


def decompose(unitary):
    """Return modes in the order met by light, settings, log, D, worst zero."""
    v = np.array(unitary, dtype=complex)
    n = len(v)
    right, left, log, nulled, worst = [], [], [], [], 0.0
    for d in range(1, n):
        for j in range(d):
            if d % 2:
                row, col = n - 1 - j, d - 1 - j
                m = col
                a, b = v[row, m], v[row, m + 1]
                theta, phi = choose(b, a, -a * np.conj(b))
                v[:, m:m + 2] = v[:, m:m + 2] @ mzi(theta, phi).conj().T
                right.append((m, theta, phi))
            else:
                row, col = n - d + j, j
                m = row - 1
                a, b = v[m, col], v[row, col]
                theta, phi = choose(a, b, b * np.conj(a))
                v[m:m + 2] = mzi(theta, phi) @ v[m:m + 2]
                left.append((m, theta, phi))
            nulled.append((row, col))
            worst = max(worst, max(abs(v[r, c]) for r, c in nulled))
            log.append(("right" if d % 2 else "left", m, row, col,
                        a, b, theta, phi))
    diagonal = np.angle(np.diag(v))
    out = diagonal.copy()
    cells = list(right)
    for m, theta, phi in reversed(left):
        alpha, beta = out[m], out[m + 1]
        cells.append((m, theta, alpha - beta))
        out[m] = beta - phi - theta + PI
        out[m + 1] = beta - theta + PI
    modes = [c[0] for c in cells]
    settings = np.concatenate([[c[1] for c in cells],
                               wrap(np.array([c[2] for c in cells])),
                               wrap(out)])
    return modes, settings, log, wrap(diagonal), worst


def schedule(modes, n):
    """Earliest column of each MZI, given the order of the product."""
    last = [0] * n
    columns = []
    for m in modes:
        c = max(last[m], last[m + 1]) + 1
        last[m] = last[m + 1] = c
        columns.append(c)
    return columns


def infidelity(target, actual):
    """Blind to global phase and to uniform loss."""
    overlap = abs(np.trace(target.conj().T @ actual)) ** 2
    return 1 - overlap / (len(target) * np.sum(abs(actual) ** 2))


def jacobian_values(modes, settings, n):
    """Singular values of the map from settings to matrix elements."""
    h, columns = 1e-5, []
    for q in range(len(settings)):
        step = np.zeros(len(settings))
        step[q] = h
        d = (build(modes, settings + step, n)
             - build(modes, settings - step, n)).ravel() / (2 * h)
        columns.append(np.concatenate([d.real, d.imag]))
    return np.linalg.svd(np.array(columns).T, compute_uv=False)


def dft(n):
    k = np.arange(n)
    return np.exp(2j * PI * np.outer(k, k) / n) / np.sqrt(n)


# Components: coupled-mode evolution gives the coupler and the closed MZI form.
swap = np.array([[0, 1], [1, 0]])
half = expm(1j * PI / 4 * swap)
assert np.allclose(half, coupler(PI / 4), atol=1e-13)
for theta, phi in rng.uniform(0, 2 * PI, (10, 2)):
    chain = (half @ np.diag([np.exp(1j * theta), 1]) @ half
             @ np.diag([np.exp(1j * phi), 1]))
    assert np.allclose(chain, mzi(theta, phi), atol=1e-13)

# Random unitaries: reconstruction, survival of zeros, count and layout.
random_error = 0.0
for n in range(2, 10):
    for trial in range(4):
        u = unitary_group.rvs(n, random_state=rng)
        modes, p, _, _, worst = decompose(u)
        error = np.max(abs(build(modes, p, n) - u))
        random_error = max(random_error, error)
        assert error < 1e-11 and worst < 1e-11
    assert len(modes) == n * (n - 1) // 2 and len(p) == n * n
    sites = {(m + 1, c) for m, c in zip(modes, schedule(modes, n))}
    bricks = {(m, c) for m in range(1, n) for c in range(1, n + 1)
              if (m + c) % 2 == 0}
    assert sites == bricks
    assert max(c for _, c in sites) == (n if n > 2 else 1)
    triangle = [m for r in range(n - 1, 0, -1) for m in range(r)]
    assert max(schedule(triangle, n)) == 2 * n - 3

# Matrices with many zeros or symmetries, where the angles can degenerate.
special = [np.eye(5), np.eye(6)[::-1], np.roll(np.eye(5), 1, axis=0),
           np.roll(np.eye(6), 2, axis=0), dft(4), dft(6),
           block_diag(dft(2), dft(3)), block_diag(dft(3), np.eye(3))]
for u in special:
    modes, p, _, _, worst = decompose(u)
    assert np.max(abs(build(modes, p, len(u)) - u)) < 1e-10
    assert worst < 1e-10

# Uniqueness when every theta lies between 0 and pi: known settings are
# recovered from the matrix they produce.
recovery_error = 0.0
for n in (3, 4, 5, 6):
    modes = decompose(unitary_group.rvs(n, random_state=rng))[0]
    k = len(modes)
    known = np.concatenate([rng.uniform(0.4, PI - 0.4, k),
                            rng.uniform(0, 2 * PI, k + n)])
    found = decompose(build(modes, known, n))[1]
    gap = np.max(abs(np.exp(1j * known) - np.exp(1j * found)))
    recovery_error = max(recovery_error, gap)
assert recovery_error < 1e-8

# Worked example: five-mode discrete Fourier transform.
N = 5
target = dft(N)
modes, p, log, diagonal, _ = decompose(target)
K = len(modes)
columns = schedule(modes, N)
rebuilt = build(modes, p, N)
example_error = np.max(abs(rebuilt - target))
assert example_error < 1e-12
assert np.isclose(log[0][6], PI / 2)
assert np.isclose(wrap(log[0][7]), 7 * PI / 5)
assert np.min(np.sin(p[:K])) > 1e-3

# Visibility of one wrong setting, and possible cancellation among several.
id_modes, id_p, _, _, _ = decompose(np.eye(N))
shift = 0.1
for mm, pp in ((modes, p), (id_modes, id_p)):
    base = build(mm, pp, N)
    for q in range(N * N):
        wrong = pp.copy()
        wrong[q] += shift
        distance = np.linalg.norm(build(mm, wrong, N) - base)
        assert np.isclose(distance, 2 * np.sin(shift / 2), atol=1e-12)
singular = jacobian_values(modes, p, N)
rank = int(np.sum(singular > 1e-6))
id_rank = int(np.sum(jacobian_values(id_modes, id_p, N) > 1e-6))
assert rank == N * N and id_rank < N * N

# Random phase errors: sampled mean against (N-1) sigma^2.
sigma = 0.01
for n in (3, 5):
    u = target if n == N else unitary_group.rvs(n, random_state=rng)
    mm, pp, _, _, _ = decompose(u)
    samples = [infidelity(u, build(mm, pp + rng.normal(0, sigma, n * n), n))
               for _ in range(3000)]
    noise_mean = np.mean(samples)
    noise_law = (n - 1) * sigma ** 2
    # sampling error of the mean is about one percent
    assert abs(noise_mean / noise_law - 1) < 0.06

# Range of the bar amplitude with unequal, imperfect couplers.
for d1, d2 in ((0.03, 0.05), (0.06, -0.02)):
    bars = [abs(build([0], [t, 0, 0, 0], 2,
                      (PI / 4 + d1, PI / 4 + d2))[0, 0])
            for t in np.linspace(0, 2 * PI, 2001)]
    assert np.isclose(min(bars), abs(np.sin(d1 + d2)), atol=1e-9)
    assert np.isclose(max(bars), np.cos(d1 - d2), atol=1e-9)

# Rough device values for 4H-SiC on insulator. The heater rises assume that
# all unheated phases are zero.
wavelength_nm, heater_mm, thermo_optic = 920.0, 1.0, 4e-5
room, cold, debye = 300.0, 10.0, 1200.0
full_turn = wavelength_nm * 1e-9 / (heater_mm * 1e-3 * thermo_optic)
rise = p / (2 * PI) * full_turn

# Imperfect couplers, loss and crosstalk, each acting alone.
cross_power = 0.52
delta = np.arcsin(np.sqrt(cross_power)) - PI / 4
coupler_loss = infidelity(target, build(modes, p, N, (PI / 4 + delta,) * 2))
loss_db = 0.2
lossy = build(modes, p, N, amplitude=10 ** (-loss_db / 20))
transmission = np.sum(abs(lossy) ** 2, axis=0)
crosstalk = 0.01
leaky = p.copy()
for i in range(K):
    for k in range(K):
        if columns[i] == columns[k] and abs(modes[i] - modes[k]) == 2:
            leaky[i] += crosstalk * p[k]
            leaky[K + i] += crosstalk * p[K + k]
for i in range(N):
    for k in range(N):
        if abs(i - k) == 1:
            leaky[2 * K + i] += crosstalk * p[2 * K + k]


# Rough Debye model: index change follows the vibrational energy.
def vibration(t):
    return t ** 4 * quad(lambda x: x ** 3 / np.expm1(x), 0, debye / t)[0]


assert np.isclose(vibration(cold), cold ** 4 * PI ** 4 / 15, rtol=1e-6)
slope = (vibration(room + 1) - vibration(room - 1)) / 2


def equivalent_rise(start, end):
    """Rise at constant room-temperature slope with the same index change."""
    return (vibration(end) - vibration(start)) / slope


heated = np.array([2 * PI * equivalent_rise(room, room + r) / full_turn
                   for r in rise])
turn_error = 2 * PI * (equivalent_rise(room, room + full_turn)
                       / full_turn - 1)
cold_end = brentq(lambda t: equivalent_rise(cold, t) - full_turn, cold, 400)


def show(z):
    re, im = round(z.real, 4) + 0.0, round(z.imag, 4) + 0.0
    return f"{re:.4f}{im:+.4f}i"


print(f"modes N = {N}, MZIs = {K}, settings = {len(p)}")
print(f"mesh depth = {max(columns)} columns, triangular = {2 * N - 3}")
print("nulling steps: pair of elements (dimensionless), angles in rad")
for q, (side, m, row, col, a, b, theta, phi) in enumerate(log, 1):
    print(f"{q} {side} modes {m + 1},{m + 2} nulls ({row + 1},{col + 1}): "
          f"{show(a)}, {show(b)}; theta {theta:.4f}, phi {wrap(phi):.4f}")
print("phases of D (rad):", " ".join(f"{x:.4f}" for x in diagonal))
print("final mesh: theta, phi in rad; their heater rises in K")
for q in sorted(range(K), key=lambda i: (columns[i], modes[i])):
    print(f"column {columns[q]} modes {modes[q] + 1},{modes[q] + 2}: "
          f"{p[q]:.4f}, {p[K + q]:.4f}; {rise[q]:.2f}, {rise[K + q]:.2f}")
print("output phases (rad):", " ".join(f"{x:.4f}" for x in p[2 * K:]))
print("output heater rises (K):", " ".join(f"{x:.2f}" for x in rise[2 * K:]))
print(f"largest rebuilt element error, example = {example_error:.1e}")
print(f"largest rebuilt element error, random N=2..9 = {random_error:.1e}")
print(f"largest recovered phase-factor error = {recovery_error:.1e}")
print(f"matrix distance for one {shift} rad error = {2*np.sin(shift/2):.5f}")
print(f"Jacobian rank at the returned settings: example {rank}, identity {id_rank}")
print(f"smallest Jacobian singular value, example = {singular[-1]:.4f}")
print(f"wavelength = {wavelength_nm:.0f} nm, heater = {heater_mm:.1f} mm")
print(f"thermo-optic coefficient at {room:.0f} K = {thermo_optic:.1e} 1/K")
print(f"heater rise for a full turn = {full_turn:.1f} K")
print(f"coupler cross power = {cross_power:.2f}, delta = {delta:.4f} rad")
print(f"infidelity from couplers = {coupler_loss:.2e}")
print(f"least bar amplitude: reachable {np.sin(2 * delta):.4f}, "
      f"needed {np.min(np.sin(p[:K] / 2)):.4f}")
print(f"greatest bar amplitude needed = {np.max(np.sin(p[:K] / 2)):.4f}")
print(f"phase error sigma = {sigma} rad: infidelity law {noise_law:.2e}, "
      f"sampled {noise_mean:.2e}")
print(f"loss per MZI = {loss_db} dB: input transmission "
      f"{transmission.min():.4f} to {transmission.max():.4f}")
print(f"infidelity from uneven loss = {infidelity(target, lossy):.2e}")
print(f"crosstalk = {crosstalk:.2f}: infidelity "
      f"{infidelity(target, build(modes, leaky, N)):.2e}")
print(f"Debye temperature = {debye:.0f} K; full-turn phase error of the "
      f"linear heater law = {turn_error:.3f} rad")
print(f"infidelity from uncorrected heater law = "
      f"{infidelity(target, build(modes, heated, N)):.2e}")
print(f"full turn starting at {cold:.0f} K needs heating to {cold_end:.0f} K")
print("no test failed")
```

Printed output:

```
modes N = 5, MZIs = 10, settings = 25
mesh depth = 5 columns, triangular = 7
nulling steps: pair of elements (dimensionless), angles in rad
1 right modes 1,2 nulls (5,1): 0.4472+0.0000i, 0.1382-0.4253i; theta 1.5708, phi 4.3982
2 left modes 3,4 nulls (4,1): 0.5941-0.0941i, 0.3312+0.1688i; theta 2.0344, phi 0.6283
3 left modes 4,5 nulls (5,2): -0.0273-0.3314i, 0.5635-0.2871i; theta 0.9680, phi 1.1819
4 right modes 3,4 nulls (5,3): -0.3248-0.3332i, 0.1083+0.7451i; theta 2.0344, phi 5.6549
5 right modes 2,3 nulls (4,2): -0.0091+0.7145i, -0.4278-0.0408i; theta 1.0830, phi 1.4885
6 right modes 1,2 nulls (3,1): -0.7047+0.0582i, -0.0278-0.4833i; theta 1.2006, phi 1.5460
7 left modes 1,2 nulls (2,1): 0.6632+0.2453i, -0.4382+0.5550i; theta 1.5708, phi 1.8850
8 left modes 2,3 nulls (3,2): 0.4811+0.1850i, 0.6781-0.5239i; theta 1.0830, phi 5.2584
9 left modes 3,4 nulls (4,3): -0.4854+0.2629i, -0.3600-0.7521i; theta 1.1696, phi 1.6207
10 left modes 4,5 nulls (5,4): -0.4296+0.1789i, -0.3522+0.8120i; theta 0.9680, phi 5.5162
phases of D (rad): 4.5954 1.4545 0.1384 4.0349 4.1096
final mesh: theta, phi in rad; their heater rises in K
column 1 modes 1,2: 1.5708, 4.3982; 5.75, 16.10
column 1 modes 3,4: 2.0344, 5.6549; 7.45, 20.70
column 2 modes 2,3: 1.0830, 1.4885; 3.96, 5.45
column 2 modes 4,5: 0.9680, 6.2084; 3.54, 22.73
column 3 modes 1,2: 1.2006, 1.5460; 4.39, 5.66
column 3 modes 3,4: 1.1696, 5.6546; 4.28, 20.70
column 4 modes 2,3: 1.0830, 0.3363; 3.96, 1.23
column 4 modes 4,5: 0.9680, 2.7390; 3.54, 10.03
column 5 modes 1,2: 1.5708, 0.3938; 5.75, 1.44
column 5 modes 3,4: 2.0344, 2.1852; 7.45, 8.00
output phases (rad): 3.8875 5.7724 1.4705 2.0988 2.1736
output heater rises (K): 14.23 21.13 5.38 7.68 7.96
largest rebuilt element error, example = 5.9e-16
largest rebuilt element error, random N=2..9 = 2.9e-15
largest recovered phase-factor error = 1.8e-15
matrix distance for one 0.1 rad error = 0.09996
Jacobian rank at the returned settings: example 25, identity 9
smallest Jacobian singular value, example = 0.1283
wavelength = 920 nm, heater = 1.0 mm
thermo-optic coefficient at 300 K = 4.0e-05 1/K
heater rise for a full turn = 23.0 K
coupler cross power = 0.52, delta = 0.0200 rad
infidelity from couplers = 2.84e-03
least bar amplitude: reachable 0.0400, needed 0.4653
greatest bar amplitude needed = 0.8507
phase error sigma = 0.01 rad: infidelity law 4.00e-04, sampled 3.94e-04
loss per MZI = 0.2 dB: input transmission 0.8235 to 0.8481
infidelity from uneven loss = 2.02e-04
crosstalk = 0.01: infidelity 3.46e-03
Debye temperature = 1200 K; full-turn phase error of the linear heater law = 0.276 rad
infidelity from uncorrected heater law = 2.60e-02
full turn starting at 10 K needs heating to 184 K
no test failed
```
